Dear Ines,

The electrons under your HfO$_2$ stack sit at a finite depth in the silicon, and this depth adds to the thickness that a capacitance reports. Two different depths are involved. The total charge at a given gate voltage involves the mean depth of the electrons, and the small-signal capacitance involves the mean depth of the charge that the signal adds. I derive both results twice and then apply them to an equivalent oxide thickness of 0.8 nm.

\section*{Conventions and result}

Let $z$ run from the silicon surface, $z=0$, into p-type silicon of permittivity $\varepsilon_s$. The electron density is $n(z)$, with
\begin{equation}
N_s=\int_0^L n\,dz,\qquad z_{av}=\frac{1}{N_s}\int_0^L z\,n\,dz .
\label{def}
\end{equation}
Ionised acceptors of uniform density $N_A$ fill $0<z<W$. The plane $z=L$ lies in neutral silicon beyond both charges. The potential $\psi$ and its slope vanish there, and $\psi_s=\psi(0)$. The elementary charge $q$ is positive, and charges and capacitances are per unit area.

The stack occupies $-d<z<0$ and contains no charge. Its layers may have different permittivities $\varepsilon(z)$. Its equivalent oxide thickness $t_{ox}$ is defined by
\begin{equation}
\frac{1}{C_{ox}}=\int_{-d}^{0}\frac{dz}{\varepsilon(z)}=\frac{t_{ox}}{\varepsilon_{ox}},
\label{eot}
\end{equation}
where $\varepsilon_{ox}$ is the reference permittivity of the thickness scale, not that of HfO$_2$. The gate is an ideal metal with its charge at $z=-d$. The gate voltage $V_G$ is measured from the neutral silicon, and $V_{FB}$ is its flat-band value.

The surface potential is
\begin{equation}
\psi_s=\psi_{dep}+\frac{qN_sz_{av}}{\varepsilon_s},\qquad
\psi_{dep}=\frac{qN_AW^2}{2\varepsilon_s}.
\label{psis}
\end{equation}
At fixed $W$, the static and small-signal capacitance-equivalent thicknesses are
\begin{equation}
t_{st}=t_{ox}+\frac{\varepsilon_{ox}}{\varepsilon_s}z_{av},\qquad
t_{ac}=t_{ox}+\frac{\varepsilon_{ox}}{\varepsilon_s}z_{ac},\qquad
z_{ac}=\frac{d(N_sz_{av})}{dN_s}.
\label{cet}
\end{equation}
If $z_{av}\propto N_s^{-1/3}$, then $z_{ac}=2z_{av}/3$.

\section*{First derivation: integrate Poisson's equation twice}

The charge density in the silicon is $-q(n+N_A)$ inside the depletion region and $-qn$ beyond it. With $\Theta$ the unit step, Poisson's equation reads
\begin{equation}
\psi''(z)=\frac{q}{\varepsilon_s}\left[n(z)+N_A\Theta(W-z)\right].
\end{equation}
Integrating from $z$ to $L$ and using $\psi'(L)=0$ gives
\begin{equation}
-\psi'(z)=\frac{q}{\varepsilon_s}\int_z^L\left[n(y)+N_A\Theta(W-y)\right]dy .
\label{field}
\end{equation}
Since $\psi(L)=0$, integrating this field over the silicon gives the surface potential:
\begin{equation}
\psi_s=\frac{q}{\varepsilon_s}\int_0^L dz\int_z^L\left[n(y)+N_A\Theta(W-y)\right]dy .
\end{equation}
For each $y$, the variable $z$ runs from 0 to $y$. Exchanging the order of integration therefore supplies a factor $y$:
\begin{equation}
\psi_s=\frac{q}{\varepsilon_s}\int_0^L y\left[n(y)+N_A\Theta(W-y)\right]dy
=\frac{qN_sz_{av}}{\varepsilon_s}+\frac{qN_AW^2}{2\varepsilon_s}.
\end{equation}
This is equation (\ref{psis}). The shape of $n$ enters through its first moment alone.

At $z=0$, equation (\ref{field}) gives the displacement $q(N_s+N_AW)$. The stack holds no charge, so the same displacement crosses it and causes a voltage drop $q(N_s+N_AW)/C_{ox}$. Hence
\begin{equation}
V_G-V_{FB}=\psi_s+\frac{q(N_s+N_AW)}{C_{ox}} .
\label{gate}
\end{equation}
Let $V_0=V_{FB}+\psi_{dep}+qN_AW/C_{ox}$ be the gate voltage with the same depletion charge but no electrons. Subtracting it leaves
\begin{equation}
V_G-V_0=qN_s\left(\frac{1}{C_{ox}}+\frac{z_{av}}{\varepsilon_s}\right)
=\frac{qN_s\,t_{st}}{\varepsilon_{ox}} .
\label{static}
\end{equation}
The electron layer therefore adds $(\varepsilon_{ox}/\varepsilon_s)z_{av}$ to $t_{ox}$ in the relation between total electron charge and voltage.

For the small signal, keep $W$ fixed. The gate charge then changes by $q\,dN_s$, and differentiating equation (\ref{static}) gives
\begin{equation}
\frac{1}{C}=\frac{1}{q}\frac{dV_G}{dN_s}
=\frac{1}{C_{ox}}+\frac{1}{\varepsilon_s}\frac{d(N_sz_{av})}{dN_s}
=\frac{t_{ac}}{\varepsilon_{ox}} .
\label{small}
\end{equation}
By the product rule, $z_{ac}=z_{av}+N_s\,dz_{av}/dN_s$. For $z_{av}\propto N_s^{-p}$ the second term is $-p\,z_{av}$, so $z_{ac}=(1-p)z_{av}$. Setting $p=1/3$ gives $2z_{av}/3$.

\section*{Second derivation: Green's reciprocity}

This route starts with the small signal and treats gate, stack and silicon together. Let the electron density change by $\delta n(z)$ at fixed $W$. The potential changes by $\delta\phi(z)$, with
\begin{equation}
(\varepsilon\,\delta\phi')'=q\,\delta n,\qquad
\delta\phi(L)=\delta\phi'(L)=0,\qquad
\delta\phi(-d)=\delta V_G .
\end{equation}
Gauss's law at the gate gives $-\varepsilon\,\delta\phi'=\delta Q_G$ at $z=-d$.

Compare this with a test problem that has no charge between the gate and $z=L$. Its potential per unit displacement, $u(z)$, obeys $\varepsilon u'=-1$ and $u(L)=0$. Therefore
\begin{equation}
u(z)=\frac{L-z}{\varepsilon_s}\quad(0\le z\le L),\qquad
u(-d)=\frac{L}{\varepsilon_s}+\frac{1}{C_{ox}} .
\end{equation}
Green's identity for the two potentials is
\begin{equation}
\int_{-d}^{L}\left[u(\varepsilon\,\delta\phi')'-\delta\phi(\varepsilon u')'\right]dz
=\left[u\,\varepsilon\,\delta\phi'-\delta\phi\,\varepsilon u'\right]_{-d}^{L}.
\label{green}
\end{equation}
On the left, $(\varepsilon u')'=0$, so the integral is $q\int_0^L u\,\delta n\,dz$. On the right, the upper limit contributes zero because $u$ and $\delta\phi$ vanish there. The lower limit contributes $u(-d)\,\delta Q_G-\delta V_G$. Thus
\begin{equation}
\delta V_G=u(-d)\,\delta Q_G-q\int_0^L u\,\delta n\,dz .
\label{recip}
\end{equation}
Replacing $u$ by the constant 1 in equation (\ref{green}) gives $\delta Q_G=q\int_0^L\delta n\,dz=q\,\delta N_s$. Inserting this and the test potential, we find
\begin{equation}
\delta V_G=\frac{q\,\delta N_s}{C_{ox}}
+\frac{q}{\varepsilon_s}\int_0^L\left[L-(L-z)\right]\delta n\,dz
=\frac{q\,\delta N_s}{C_{ox}}+\frac{q}{\varepsilon_s}\int_0^L z\,\delta n\,dz .
\end{equation}
The arbitrary depth $L$ has cancelled. The last integral is the change of the first moment $M=N_sz_{av}$. Dividing by $q\,\delta N_s$ therefore reproduces equation (\ref{small}), with $z_{ac}=\delta M/\delta N_s$. If $z_{av}\propto N_s^{-1/3}$, then $M\propto N_s^{2/3}$ and $\delta M/M=(2/3)\,\delta N_s/N_s$, so $z_{ac}=2z_{av}/3$.

The static result follows by adding electrons at fixed $W$, starting from none. Provided $M\to0$ as $N_s\to0$,
\begin{equation}
V_G-V_0=q\int_0^{N_s}\left(\frac{1}{C_{ox}}+\frac{1}{\varepsilon_s}\frac{dM}{dN}\right)dN
=\frac{qN_s}{C_{ox}}+\frac{qN_sz_{av}}{\varepsilon_s}.
\end{equation}
The first term is the added drop across the stack. The second is the added surface potential, which is $\psi_s-\psi_{dep}$ because the starting state has the same depletion charge. This recovers equations (\ref{psis}) and (\ref{static}).

\section*{Why the added charge is shallower}

A concrete profile shows where the factor $2/3$ comes from. Take
\begin{equation}
n(z)=\frac{N_sb^3}{2}z^2e^{-bz},\qquad z_{av}=\frac{3}{b},\qquad b\propto N_s^{1/3},
\end{equation}
with $L\to\infty$. Differentiation at fixed $z$ gives
\begin{equation}
\frac{\partial n}{\partial N_s}=\frac{n}{N_s}\left(2-\frac{bz}{3}\right).
\end{equation}
The signal adds electrons at $z<6/b$ and removes them at greater depth, because the whole layer contracts as it fills. The mean square depth of $n$ is $12/b^2$, so the first moment of the added charge per electron is $6/b-4/b=2/b$, or two thirds of $z_{av}$.

The exponent itself follows from a simple model. Put $N_A=0$, let all electrons share one subband with effective mass $m$, and write $n=N_s\zeta^2$ with $\zeta(0)=0$. In the Hartree approximation the potential energy $U=q(\psi_s-\psi)$ obeys
\begin{equation}
-\frac{\hbar^2}{2m}\zeta''+U\zeta=E\zeta,\qquad
U''=-\frac{q^2N_s}{\varepsilon_s}\zeta^2 ,
\end{equation}
with $U(0)=0$ and $U'\to0$ at large depth. Set $z=as$, $\zeta=a^{-1/2}f(s)$, $U=\hbar^2v(s)/(ma^2)$ and $E=\hbar^2e/(ma^2)$. With
\begin{equation}
a=\left(\frac{\varepsilon_s\hbar^2}{mq^2N_s}\right)^{1/3}
\end{equation}
the pair becomes $-f''/2+vf=ef$ and $v''=-f^2$, which contains no parameter. If its normalised ground-state solution is unique, $z_{av}$ is a fixed multiple of $a$ and varies as $N_s^{-1/3}$.

\section*{Numbers for your stack}

I take $t_{ox}=$ 0.8 nm and an assumed reference relative permittivity of 3.9. The static dielectric constant of silicon is 11.7 at 300 K (compiled value, Ioffe Institute). For the electron layer I use a model with an assumed $z_{av}$ of 1.5 nm at $N_s=$ 0.1 nm$^{-2}$ and with $z_{av}\propto N_s^{-1/3}$. The results are:

\begin{center}
\begin{tabular}{ccccc}
$N_s$ (nm$^{-2}$) & $z_{av}$ (nm) & $z_{ac}$ (nm) & $t_{st}$ (nm) & $t_{ac}$ (nm)\\
\hline
0.05 & 1.89 & 1.26 & 1.43 & 1.22\\
0.1 & 1.50 & 1.00 & 1.30 & 1.13\\
0.2 & 1.19 & 0.794 & 1.20 & 1.06\\
\end{tabular}
\end{center}

In the middle row, $V_G-V_0$ is 0.603 V and the small-signal capacitance is 0.706 of $C_{ox}$. Multiplying that capacitance by $V_G-V_0$ would overstate $qN_s$ by 14.7 per cent, because $t_{ac}$ is smaller than $t_{st}$. Integrating $C$ over $V_G$ from $V_0$ at fixed $W$ gives $qN_s$ without this error.

To infer the mean depth from a small-signal thickness under the same power law, use
\begin{equation}
z_{av}=\frac{3}{2}\,\frac{\varepsilon_s}{\varepsilon_{ox}}\,(t_{ac}-t_{ox}) .
\end{equation}
A made-up reading of $t_{ac}=$ 1.15 nm gives $z_{av}=$ 1.57 nm. If your value of $t_{ox}$ is too large by $\delta t$, the inferred $z_{av}$ is too small by 4.50$\,\delta t$.

\section*{What each route assumes}

Both routes assume planar charge, a uniform $\varepsilon_s$ in the silicon, no electrons inside the stack, and no charge in the stack or in interface traps. Both need a finite first moment of $n$. Neither needs the electron mass, the temperature or the number of subbands. Those quantities enter through $z_{av}(N_s)$. The factor $2/3$ needs the power law at the density where the derivative is taken.

The first route uses the complete charge distribution of one state. Equation (\ref{psis}) therefore holds state by state, whether or not $W$ changes between states. Fixed $W$ enters when equation (\ref{static}) is differentiated.

The second route uses the linearity of Poisson's equation and the charge added between neighbouring states. It gives the small-signal result without first finding $\psi_s$. Its static result also needs a path from $N_s=0$ at fixed $W$, with $N_sz_{av}\to0$ at the start.

If the depletion edge moves, the signal also adds $\delta N_{dep}=N_A\,\delta W$ acceptor charges at depth $W$. Since $\delta\psi_{dep}=qW\,\delta N_{dep}/\varepsilon_s$, and if $z_{av}$ depends on $N_s$ alone and not on $W$, the capacitance seen by the gate becomes
\begin{equation}
\frac{1}{C}=\frac{1}{C_{ox}}+\frac{1}{\varepsilon_s}\,
\frac{z_{ac}\,\delta N_s+W\,\delta N_{dep}}{\delta N_s+\delta N_{dep}} .
\end{equation}
For positive increments and $W>z_{ac}$, this gives a thickness greater than $t_{ac}$.

The voltage reference matters as well. Let the channel contact have voltage $V_C$ relative to the neutral silicon. If you measure the gate voltage from that contact, the relevant change is $\delta V_G-\delta V_C$. At fixed $W$, you must then subtract $(1/q)\,dV_C/dN_s$ from the right-hand side of equation (\ref{small}). The thickness $t_{ac}$ in equation (\ref{cet}) is thus the electrostatic one, defined by fixed depletion charge and a gate voltage referred to the neutral silicon.

Yours,

Tomas